\section{What has to be decided}

Before calculating the Hall coefficient of a metal in a strong magnetic field, one must decide whether a model of the scattering is needed. If every orbit on the Fermi surface is closed and the numbers of electrons and holes differ, it is generally not: the limiting value follows from areas enclosed by orbits. One must also decide which carriers to count. Aluminium has three valence electrons per atom. Counting them as free electrons gives $-1/(3n_{\rm atom}e)$, while the orbits give $+1/(n_{\rm atom}e)$, with the other sign and three times the size.

The result to be proved is
\begin{equation}
R_H\equiv\frac{E_y}{j_xB}\bigg|_{j_y=j_z=0}\longrightarrow\frac{1}{(n_h-n_e)e}.
\label{result}
\end{equation}
The field $\mathbf B$ points along $z$, the electron charge is $-e$, and $n_e$, $n_h$ are densities defined below by the orbits.

\section{Assumptions and units}

The derivation uses $\hbar=e=m=1$, so the electron charge is $-1$; $e$ is restored in the final formulas. It assumes the following.
\begin{itemize}
\item Electrons move semiclassically in separate bands $\varepsilon(\mathbf k)$ with velocity $\mathbf v=\nabla_{\mathbf k}\varepsilon$. Orbital quantization, magnetic breakdown (tunnelling between bands) and Berry-curvature velocities are neglected.
\item The temperature is low, so that $-f_0'(\varepsilon)$, with $f_0$ the Fermi function, acts as a delta function at the Fermi level.
\item Collisions are elastic and described by a linear operator $C$ that conserves particle number, is self-adjoint and non-negative, and connects all parts of the Fermi surface.
\item All Fermi-surface orbits normal to $\mathbf B$ are closed, with bounded periods, and $n_e\neq n_h$.
\item The velocity $v_z$ along the field has a nonzero average on some of these orbits.
\end{itemize}
High field means that an electron makes many turns between collisions.

\section{Motion on an orbit}

The magnetic force gives $d\mathbf k/dt=-\mathbf v\times\mathbf B$. Since $\mathbf v\times\hat{\mathbf z}=(v_y,-v_x,0)$, the variable $s=Bt$ removes the field strength:
\begin{equation}
\frac{dk_x}{ds}=-v_y,\qquad \frac{dk_y}{ds}=v_x,\qquad \frac{dk_z}{ds}=0.
\label{motion}
\end{equation}
The energy is constant, because $d\varepsilon/ds=v_x(-v_y)+v_yv_x=0$. An orbit is therefore a contour of constant energy in a plane of fixed $k_z$.

The direction of travel is $(-v_y,v_x)$. Turning it clockwise by a right angle gives $(v_x,v_y)$, which points towards higher energy. Filled states thus lie on the left. An orbit around filled states runs counterclockwise (an electron orbit), and one around empty states runs clockwise (a hole orbit).

The area element in the plane is a step along the contour times a step across it. With $v_\perp=(v_x^2+v_y^2)^{1/2}$, the first is $v_\perp ds$ by \eqref{motion}, and the second is $d\varepsilon/v_\perp$. Hence
\begin{equation}
dk_x\,dk_y=d\varepsilon\,ds.
\label{measure}
\end{equation}

\section{The kinetic equation along an orbit}

Let a weak uniform electric field $\mathbf E$ act, and write $f=f_0+\delta f$. In the steady state, to first order in $\mathbf E$,
\begin{equation}
-\mathbf E\cdot\mathbf v\,f_0'-(\mathbf v\times\mathbf B)\cdot\nabla_{\mathbf k}\delta f=-C\,\delta f .
\end{equation}
The first term comes from the electric force $-\mathbf E$ acting on $f_0$. The second is the rate of change of $\delta f$ along the magnetic motion, $B\,d(\delta f)/ds$. Set
\begin{equation}
\delta f=\frac{f_0'}{B}\sum_jE_jF_j .
\end{equation}
The factor $f_0'$ is constant along the orbit and, for elastic collisions, passes through $C$. Dividing by $f_0'$ and comparing the coefficients of $E_j$ gives
\begin{equation}
\frac{dF_j}{ds}+\frac1B\,CF_j=v_j .
\label{kinetic}
\end{equation}

The current density is the charge $-1$ times the velocity, summed over states. With both spins, the density of states in $\mathbf k$ space is $2/(2\pi)^3=1/(4\pi^3)$, so
\begin{equation}
j_i=-\int\frac{d^3k}{4\pi^3}\,v_i\,\delta f
=\frac1B\sum_jE_j\int\frac{d^3k}{4\pi^3}(-f_0')\,v_iF_j .
\end{equation}
Using \eqref{measure} and integrating over energy, we find
\begin{equation}
B\sigma_{ij}=\langle v_i,F_j\rangle,\qquad
\langle a,b\rangle\equiv\frac1{4\pi^3}\int dk_z\sum_{\rm orbits}\oint ds\,a\,b .
\label{sigma}
\end{equation}
The sum includes all bands at the Fermi level.

\section{The high-field solution}

For $j=x,y$, drop the collision term in \eqref{kinetic} at leading order. Equation \eqref{motion} then integrates at once:
\begin{equation}
F_x=k_y+c_x,\qquad F_y=-k_x+c_y .
\label{leading}
\end{equation}
The constants $c_x,c_y$ may differ from orbit to orbit. These functions are single-valued because the orbits close.

Collisions cannot be forgotten altogether, since they fix the constants. Integrate \eqref{kinetic} around an orbit. The derivative integrates to zero, and so does the right side, because
\begin{equation}
\oint v_x\,ds=\oint dk_y=0,\qquad \oint v_y\,ds=-\oint dk_x=0 .
\label{nodrift}
\end{equation}
What remains is $\oint CF_j\,ds=0$ on every orbit. For $j=x$ this reads
\begin{equation}
\oint C c_x\,ds=-\oint Ck_y\,ds .
\end{equation}
If the left side vanishes on every orbit, then $\langle c_x,Cc_x\rangle=0$, and $c_x$ is the same constant everywhere, because the collisions connect all orbits. The equation is therefore solvable up to such a constant if its right side sums to zero over all orbits, which number conservation ensures. The constants $c_x$ and $c_y$ thus stay finite as $B\to\infty$.

Their values do not matter for the in-plane conductivity at order $1/B$, though they affect the $B^{-2}$ term of $\sigma_{xx}$ and $\sigma_{yy}$. By \eqref{nodrift}, a constant on an orbit contributes nothing to $\oint v_xF_j\,ds$ or $\oint v_yF_j\,ds$. Using $v_x\,ds=dk_y$ and $v_y\,ds=-dk_x$,
\begin{align}
\oint v_xF_x\,ds&=\oint k_y\,dk_y=0, &
\oint v_yF_y\,ds&=\oint k_x\,dk_x=0,\\
\oint v_xF_y\,ds&=-\oint k_x\,dk_y=-A, &
\oint v_yF_x\,ds&=-\oint k_y\,dk_x=A .
\end{align}
Here $A$ is the signed area of the orbit, positive when it runs counterclockwise. Therefore
\begin{equation}
B\sigma_{xy}\longrightarrow-\frac1{4\pi^3}\int dk_z\sum_{\rm orbits}A,
\qquad \sigma_{yx}\longrightarrow-\sigma_{xy}.
\label{area}
\end{equation}
The first correction to $F_j$ is of order $1/B$, so $B\sigma_{xx}$ and $B\sigma_{yy}$ are of that order, and $\sigma_{xx}$, $\sigma_{yy}$ fall as $B^{-2}$.

Physically, crossed fields make a closed orbit drift at a velocity of order $E/B$ that does not depend on the scattering. With $\mathbf E$ normal to $\mathbf B$, collisions enter the in-plane currents only at the next order.

\section{From areas to carrier densities}

Take $\mathbf B$ along a lattice direction, so that each slice of fixed $k_z$ is periodic in the plane, with cell area $A_{\rm cell}$. Consider one band. Every contour closes and encloses a disc. A disc and its periodic copies have equal areas, so none lies inside another. Remove the outermost discs. The region that remains is connected and runs through the whole repeated slice; it is either all empty or all filled.

If it is empty, the outermost contours enclose filled states and count positively. Empty islands inside them have clockwise contours and are subtracted, and so on inwards. The sum of signed areas is the filled area $A_{\rm filled}$ of a cell. If the remaining region is filled, the outermost contours are clockwise, and the sum is minus the empty area. Both cases are contained in
\begin{equation}
\sum_{\rm orbits}A=A_{\rm filled}-mA_{\rm cell},\qquad m=0\ \text{or}\ 1,
\label{lemma}
\end{equation}
with $m=1$ when the filled region runs through. A full band has no orbits and fits the same formula with $m=1$.

This fixes the meaning of the two densities:
\begin{equation}
n_e=\frac1{4\pi^3}\sum_{\rm bands}\int_{m=0}dk_z\,A_{\rm filled},\qquad
n_h=\frac1{4\pi^3}\sum_{\rm bands}\int_{m=1}dk_z\,(A_{\rm cell}-A_{\rm filled}).
\label{densities}
\end{equation}
Inserting \eqref{lemma} in \eqref{area} gives
\begin{equation}
B\sigma_{xy}\longrightarrow n_h-n_e .
\label{hallcond}
\end{equation}

The value of $m$ can change with $k_z$ within one band. Without open orbits this happens at an isolated slice where contours touch at saddle points of the energy within the slice, and there the period is not bounded. Near such a slice the period grows only as the logarithm of the inverse distance in $k_z$, so the slices whose orbits are too slow to be completed between collisions occupy a range of $k_z$ that shrinks exponentially as $B$ grows, and the limit is unchanged. The densities then depend on the field direction and are not the volume of a pocket. If the filled region of a band consists of bounded bodies, however, planes of any orientation cut it into bounded pieces, and the integrated area is its volume. The same holds for bounded empty bodies, which count as holes.

\section{From conductivity to the Hall coefficient}

The condition $j_z=0$ requires the components of $\boldsymbol\sigma$ that involve $z$. For $j=z$ the driving term $v_z$ need not average to zero on an orbit. Equation \eqref{kinetic} then requires a large part,
\begin{equation}
F_z=Bc_z+g+\dots,\qquad \frac{dg}{ds}+Cc_z=v_z,\qquad
\oint Cc_z\,ds=\oint v_z\,ds,
\end{equation}
with $c_z$ constant on each orbit. The last equation is solvable because $\langle1,v_z\rangle$ is proportional to the integral of $\partial f_0/\partial k_z$ over a full zone, which vanishes. Now count powers:
\begin{itemize}
\item $B\sigma_{zz}=\langle v_z,F_z\rangle$ is of order $B$. Hence $\sigma_{zz}$ tends to $\langle v_z,c_z\rangle=\langle c_z,Cc_z\rangle$, which is positive if $v_z$ has a nonzero average on some orbits.
\item In $B\sigma_{xz}=\langle v_x,F_z\rangle$ the term $Bc_z$ drops out by \eqref{nodrift}. Hence $\sigma_{xz}$, and likewise $\sigma_{yz}$, is of order $1/B$.
\item $B\sigma_{zx}=\langle v_z,F_x\rangle$ is of order one. Hence $\sigma_{zx}$ and $\sigma_{zy}$ are of order $1/B$.
\end{itemize}
Setting $j_z=0$ gives $E_z=-(\sigma_{zx}E_x+\sigma_{zy}E_y)/\sigma_{zz}$. Substituted into $j_x$ and $j_y$, this leaves an effective in-plane tensor
\begin{equation}
S_{ab}=\sigma_{ab}-\frac{\sigma_{az}\sigma_{zb}}{\sigma_{zz}},\qquad a,b=x,y .
\end{equation}
The added term is of order $B^{-2}$. With $N=n_h-n_e$,
\begin{equation}
S_{xy}=\frac NB+O(B^{-2}),\quad S_{yx}=-\frac NB+O(B^{-2}),\quad S_{xx},S_{yy}=O(B^{-2}).
\end{equation}
The determinant is $S_{xx}S_{yy}-S_{xy}S_{yx}=N^2/B^2+O(B^{-3})$. Inverting the $2\times2$ matrix with $j_y=0$ gives
\begin{equation}
\frac{E_y}{j_x}=\frac{-S_{yx}}{S_{xx}S_{yy}-S_{xy}S_{yx}}
\longrightarrow\frac{N/B}{N^2/B^2}=\frac BN .
\end{equation}
Dividing by $B$ and restoring the charge gives \eqref{result}. A simple check is one band of free electrons: $n_h=0$ and $R_H=-1/(n_ee)$, negative as it should be with this sign convention.

\section{How the limit is approached}

Write $D=d/ds$, $\lambda=1/B$ and $M_{ij}(\lambda)=B\sigma_{ij}=\langle v_i,(D+\lambda C)^{-1}v_j\rangle$ for $i,j=x,y$. Integration by parts around closed orbits makes $D$ antisymmetric, while $C$ is self-adjoint. Moving the inverse to the left factor gives
\begin{equation}
M_{ij}(\lambda)=\langle(-D+\lambda C)^{-1}v_i,v_j\rangle
=-\langle v_j,(D-\lambda C)^{-1}v_i\rangle=-M_{ji}(-\lambda).
\end{equation}
The antisymmetric part $a=\tfrac12(M_{xy}-M_{yx})$ then satisfies
\begin{equation}
a(-\lambda)=\tfrac12\left[-M_{yx}(\lambda)+M_{xy}(\lambda)\right]=a(\lambda).
\end{equation}
Its expansion has no term linear in $1/B$, and its first correction is of order $B^{-2}$. The Hall coefficient itself can approach its limit more slowly: the symmetric part of $S_{xy}$ is of order $B^{-2}$, which is a relative correction of order $1/B$ unless symmetry removes it.

The accompanying program tests the expansion of $a$ on the dimensionless band $\varepsilon=-\cos k_x-0.8\cos k_y$. An electron orbit at level $-0.9$ and a hole orbit at level $1.2$ are traced in time and coupled by random, number-conserving collisions. The two levels stand for the Fermi level in two separate bands, each with its own energy origin, so the collisions count as elastic. Their areas, found separately by quadrature, are $7.36232$ and $4.63270$, so the limit should be
\begin{equation}
A_h-A_e=4.63270-7.36232=-2.72962 .
\end{equation}
With collision strength $0.05$ the kinetic equation gives $-2.70737$, and with $0.025$ it gives $-2.72403$. The deviations are $0.8\%$ and $0.2\%$ of the limit. Their ratio is $3.98$, close to the factor of four expected of a second-order correction when the collision strength is halved.

\section{When the result fails}

\paragraph{Open orbits.} A periodic open orbit advances by a reciprocal-lattice vector in each period, so the integrals in \eqref{nodrift} do not both vanish. The driving term then has a nonzero average, $F_j$ acquires a part proportional to $B$, and a diagonal conductivity remains finite at high field. In the same test band, doubling the field multiplies the trace of $B\boldsymbol\sigma$ by $0.500$ for closed orbits, as $\sigma_{xx}\propto B^{-2}$ requires, and by $2.00$ for open ones.

\paragraph{Compensation.} If $n_e=n_h$, the leading Hall conductivity vanishes and the division by $N$ is not allowed. The antisymmetric in-plane part, $\tfrac12(\sigma_{xy}-\sigma_{yx})$, then starts at order $B^{-3}$, with a coefficient that depends on the scattering. Counting carriers no longer gives $R_H$.

\paragraph{Magnetic breakdown.} In a sufficiently strong field, electrons can tunnel across small gaps and follow other orbits. If the gaps of a metal with three electrons per atom became wholly ineffective, the orbits would be those of a free-electron sphere, with $n_e=3n_{\rm atom}$ and $n_h=0$. The field must therefore be high for the collisions but low for breakdown.

\section{Aluminium}

\subsection{Counting}

A cell of volume $V$ has a Brillouin zone of volume $8\pi^3/V$, so a full band contributes $(8\pi^3/V)/(4\pi^3)=2/V$. Summing \eqref{lemma} over the bands, with $N_{\rm val}$ valence electrons per cell and $\bar m_b$ the average of $m$ over $k_z$ in band $b$, gives
\begin{equation}
(n_e-n_h)V=N_{\rm val}-2\sum_b\bar m_b .
\label{count}
\end{equation}
Fcc aluminium has one atom per primitive cell and $N_{\rm val}=3$. If band 1 is full, the filled region of band 2 runs through each slice, that of band 3 does not, and band 4 is empty, then
\begin{equation}
(n_e-n_h)V=3-2(1+1+0)=-1,
\end{equation}
which is one hole per atom. The number three alone does not settle this. Had the filled region of band 2 been made of isolated pieces, the count would have been $3-2=+1$, an electron. The values of $m$ must come from the bands.

\subsection{The bands}

The model uses plane waves in a local pseudopotential, with $\mathbf B$ along $[001]$. Its inputs are rough, rounded values of a size suited to aluminium: lattice constant $7.7$ bohr and Fourier components $V_{111}=0.01$ and $V_{200}=0.03$ hartree. Self-consistency, nonlocality and spin-orbit coupling are left out.

Filling three electrons per atom puts the Fermi level at $0.418$ hartree. On the grid used, band 1 reaches up to $0.382$ hartree and band 4 down to $0.460$ hartree, so the first is full and the fourth empty. In the 20 slices examined, all 125 orbits are closed. Comparing their signed areas with the filled areas gives $m=1$ for band 2 and $m=0$ for band 3 in every slice. Band 2 holds $1.02$ holes per atom and band 3 holds $0.02$ electrons, so
\begin{equation}
(n_h-n_e)V=1.02-0.02=1.00 .
\end{equation}
The small third-band pockets do not spoil the integer. Each electron moved from band 2 to band 3 creates one hole and one electron, and the difference is unchanged.

The count treats the bands as separate. In this model, however, bands 2 and 3 touch at the Fermi level at points in the plane $k_z=0$, and in slices close to such points the gap is too small to prevent magnetic breakdown at any field. The integer therefore applies to aluminium only as far as breakdown in these slices can be neglected.

The calculation covers this field direction. The same count holds for another direction if the orbits there also close with the same values of $m$.

\subsection{The Hall coefficient}

The volume per atom is $7.7^3/4=114$ bohr$^3$, and the high-field limit is
\begin{equation}
R_H=+\frac{1}{n_{\rm atom}e}=114\ \text{bohr}^3/e\approx1.1\times10^{-10}\ \text{m}^3/\text{C}.
\end{equation}

The kinetic equation was also solved on these orbits with a constant relaxation time $\tau$, that is with $C=1/\tau$. This operator does not conserve number in general, but integrating \eqref{kinetic} around an orbit and using \eqref{nodrift} shows that $F_x$ and $F_y$ average to zero on every orbit, so the number-conserving form, with the average subtracted, has the same solution. The field is measured by $B\tau$, which is the cyclotron frequency of a free electron times $\tau$. Conductivities are in carriers per atom.
\begin{center}
\begin{tabular}{rrrr}
$B\tau$ & $B\sigma_{xx}$ & $B\sigma_{xy}$ & $R_Hn_{\rm atom}e$\\
1 & 0.562 & 0.451 & 0.87\\
3 & 0.352 & 0.874 & 0.985\\
10 & 0.119 & 0.987 & 0.999\\
100 & 0.012 & 1.000 & 1.000
\end{tabular}
\end{center}
For this field direction the mirror plane normal to $z$ removes $\sigma_{xz}$ and $\sigma_{yz}$, and fourfold symmetry requires $\sigma_{yy}=\sigma_{xx}$ and $\sigma_{yx}=-\sigma_{xy}$. The last column can then be checked by hand. At $B\tau=10$,
\begin{equation}
R_Hn_{\rm atom}e=\frac{B\sigma_{xy}}{(B\sigma_{xx})^2+(B\sigma_{xy})^2}
=\frac{0.987}{0.119^2+0.987^2}=0.999 .
\end{equation}
From $B\tau=10$ to $100$, $B\sigma_{xx}$ falls tenfold, in agreement with $\sigma_{xx}\propto B^{-2}$.

The same check exposes a limit of the numerical work. At $B\tau=0.1$ the program prints $B\sigma_{xx}=0.17239$ and $B\sigma_{xy}=0.00006$, for which the symmetric formula gives $0.002$, whereas the inverted tensor gives $0.036$. The computed tensor therefore lacks the full fourfold symmetry. The program places the band energies on the grid with exact square symmetry, so the only step that breaks it is the division of each grid square into triangles along one diagonal, which allows the off-diagonal conductivity a spurious symmetric part. This error is comparable with the weak-field Hall signal, so neither the size nor the sign of $R_H$ at that field should be read from this calculation. At $B\tau=3$ and above, the two values agree to better than $0.1\%$ of $R_H$. This agreement measures only the fourfold symmetry, not the accuracy: on this grid the table entries from $B\tau=1$ to $10$ carry discretization errors of up to about $2\%$.

\section*{Computed values}
Only the program's output is given here, without the listing.
\begin{verbatim}
TEST BAND E = -cos kx - 0.8 cos ky (dimensionless)
electron level, hole level: -0.9, 1.2
electron orbit area: 7.36232
hole orbit area: 4.63270
predicted high-field Hall response A_h - A_e: -2.72962
computed, collision strength 0.05: -2.70737
computed, collision strength 0.025: -2.72403
ratio of the two deviations: 3.979
contour solver relative error at gamma 0.5: 6.7e-05
B*sigma_diag factor on doubling B, closed: 0.500
same factor, open orbits (level 0.1): 1.999
ALUMINIUM MODEL, B along [001]
lattice constant: 7.7 bohr
V111, V200: 0.01, 0.03 hartree
plane waves: 27; grid 100 x 100, 20 slices
volume per atom: 114.13 bohr^3
Fermi level: 0.4175 hartree
top of band 1: 0.3816 hartree
bottom of band 4: 0.4601 hartree
holes in band 2: 1.0217 per atom
electrons in band 3: 0.0217 per atom
n_h - n_e: 1.0000 per atom
closed orbits traced: 125, open: 0
hole-like inner loops in band 3: 0
m in band 2, min and max: 1.0000, 1.0000
m in band 3, largest size: 0.0000
B*tau | B*sigma_xx | B*sigma_xy (e per atom) | R_H*n_atom*e
    0.1 |   0.17239 |   0.00006 |   0.03644
    0.3 |   0.38170 |   0.06079 |   0.42270
    1.0 |   0.56201 |   0.45080 |   0.87234
    3.0 |   0.35238 |   0.87380 |   0.98457
   10.0 |   0.11927 |   0.98683 |   0.99876
  100.0 |   0.01208 |   0.99985 |   1.00001
 1000.0 |   0.00121 |   1.00000 |   1.00000
high-field R_H: 114.13 atomic units (bohr^3/e)
high-field R_H: 1.056e-10 m^3/C
OK
\end{verbatim}
